\section*{Field Increase for a Tenfold Fowler-Nordheim Current in Silicon Dioxide}

\section{The decision and the quantity needed}

In a programming calculation for a memory cell, one must decide how far to raise the pulse voltage so that the injected current grows tenfold. Too small a step misses the required speed; too large a step brings the oxide needlessly close to breakdown. If the tunnel oxide already stands at 10 MV/cm, the decision hangs on the fractional field increase that gives one decade of current.

Let $F>0$ be the magnitude of the oxide field, and write the Fowler-Nordheim current density as
\begin{equation}
J(F)=CF^2e^{-B/F}, \label{fn}
\end{equation}
with $B$ and $C$ independent of field. The field rises from $F_1$ to $F_2=F_1(1+x)$, and
\begin{equation}
b=\frac{B}{F_1},\qquad L=\ln 10=2.3026 .
\end{equation}
The large parameter is $b$, about 24 here. The aim is $x$ to leading order in $1/b$ and with its first correction, which is where the factor $F^2$ enters.

\section{Where the exponential and the square come from}

Consider a degenerate emitter at zero temperature, a parabolic oxide band of mass $m$, and a uniform field without image force. The barrier $\phi$ is the energy from the emitter Fermi level to the oxide band edge at the interface. The charge $q$ is positive.

An electron that sees a barrier height $H$ at the interface meets $H-qFz$ at depth $z$, and leaves the barrier at $z=H/(qF)$. The WKB transmission is $T=e^{-S}$, with
\begin{align}
S(H)&=\frac{2\sqrt{2m}}{\hbar}\int_0^{H/(qF)}\sqrt{H-qFz}\,dz \nonumber\\
&=\frac{2\sqrt{2m}}{\hbar}\,\frac{2H^{3/2}}{3qF}
=\frac{4\sqrt{2m}\,H^{3/2}}{3q\hbar F}. \label{action}
\end{align}
At the Fermi level with no transverse motion $H=\phi$, and $S=B/F$ gives
\begin{equation}
B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3q\hbar}.
\end{equation}

Now sum over occupied states. With two spins, and $v_z\,dk_z=dE/\hbar$ at fixed transverse wavevector $\mathbf k$,
\begin{equation}
J=\frac{2q}{2\pi\hbar}\int dE\int\frac{d^2k}{(2\pi)^2}\,T .
\end{equation}
Let $\eta$ be the depth of the state below the Fermi level and $W=\hbar^2k^2/(2m)$ its transverse energy in the oxide. Transverse wavevector is conserved, so $W$ is not available for motion through the barrier and $H=\phi+\eta+W$. Since $d^2k=2\pi k\,dk=(2\pi m/\hbar^2)\,dW$,
\begin{equation}
J=\frac{qm}{2\pi^2\hbar^3}\int_0^\infty\! d\eta\int_0^\infty\! dW\,T(\phi+\eta+W).
\end{equation}
The integrand depends on $s=\eta+W$ alone. For given $s$, $\eta$ runs from 0 to $s$, so the double integral becomes $\int_0^\infty s\,T(\phi+s)\,ds$. Extending the limits to infinity requires that the emitter's occupied states cover energies several times the decay scale $d$, defined by
\begin{equation}
\frac1d=\left.\frac{dS}{dH}\right|_{\phi}=\frac{2\sqrt{2m\phi}}{q\hbar F},
\qquad b=\frac{2\phi}{3d}\ \text{ at }F_1. \label{d}
\end{equation}
With $S\simeq B/F+s/d$ and $\int_0^\infty s\,e^{-s/d}ds=d^2$,
\begin{equation}
J=\frac{qm}{2\pi^2\hbar^3}\,\frac{q^2\hbar^2F^2}{8m\phi}\,e^{-B/F}
=\frac{q^3F^2}{16\pi^2\hbar\phi}\,e^{-B/F}. \label{J}
\end{equation}
The square has a plain meaning: a stronger field widens both the range of depths and the range of transverse energies that contribute, each in proportion to $F$.

\subsection*{First correction to the current}

The next term of the action shows how good the linearization is. Put $s=d\,t$. By \eqref{d}, $s/\phi=2t/(3b)$, and
\begin{equation}
b\left(1+\frac s\phi\right)^{3/2}
=b+t+\frac{3b}{8}\,\frac{4t^2}{9b^2}+\dots
=b+t+\frac{t^2}{6b}+\dots
\end{equation}
The current is therefore multiplied by
\begin{equation}
\int_0^\infty t\,e^{-t}\left(1-\frac{t^2}{6b}\right)dt=1-\frac{3!}{6b}=1-\frac1b . \label{corr}
\end{equation}
For $b=24.16$ this is 0.959. The direct sum over states gives $1.534\times10^{-3}$ A/cm$^2$ and formula \eqref{J} gives $1.595\times10^{-3}$ A/cm$^2$, a ratio of 0.962.

\section{The tenfold condition and its expansion}

In the ratio of two currents $C$ cancels:
\begin{equation}
10=(1+x)^2\exp\left[b-\frac{b}{1+x}\right].
\end{equation}
Taking the logarithm, and using $1-1/(1+x)=x/(1+x)$,
\begin{equation}
L=2\ln(1+x)+\frac{bx}{1+x}. \label{ten}
\end{equation}
Both terms on the right increase with $x$ from zero, and the first grows without limit, so there is one positive root.

The natural variable is the fractional decrease of $1/F$,
\begin{equation}
u=\frac{x}{1+x},\qquad 1+x=\frac1{1-u},\qquad x=\frac{u}{1-u}.
\end{equation}
Then \eqref{ten} reads
\begin{equation}
L=bu-2\ln(1-u)=(b+2)u+u^2+O(u^3). \label{u}
\end{equation}
For fixed $L$ and large $b$, $u$ is of order $1/b$. The term $u^2$ changes $u$ at order $b^{-3}$, so
\begin{equation}
u=\frac{L}{b+2}+O(b^{-3})=\frac Lb-\frac{2L}{b^2}+O(b^{-3}).
\end{equation}
Returning to $x=u+u^2+\dots$ gives
\begin{equation}
x=\frac Lb+\frac{L^2-2L}{b^2}+O(b^{-3}). \label{main}
\end{equation}

The two parts of the correction have different origins. The term $-2L/b^2$ is the help given by the prefactor. The term $+L^2/b^2$ comes from the curvature of $1/F$: as the field rises, equal further increases reduce $B/F$ by less. For one decade, $L$ is close to 2 and the two nearly cancel. For a general current ratio $r$, replace $L$ by $\ln r$; the correction then vanishes at $r=e^2\simeq7.4$. The expansion requires $\ln r\ll b$, so it cannot be used for a current change of many decades.

\subsection*{Bounds and a hand formula}

Since $-\ln(1-u)>u$ for $0<u<1$, \eqref{u} gives $L>(b+2)u$. As $u/(1-u)$ increases with $u$, this bounds $x$ from above when $b+2>L$. For the lower bound, use $\ln(1+x)<x$ and $x/(1+x)<x$ in \eqref{ten}, which give $L<(b+2)x$. Together,
\begin{equation}
\frac{L}{b+2}<x<\frac{L}{b+2-L}. \label{bounds}
\end{equation}
The upper bound agrees with \eqref{main} through order $b^{-2}$, so it also serves as a hand estimate.

\subsection*{Closed solution}

With $y=F_1/F_2=1/(1+x)$, \eqref{ten} becomes $L=-2\ln y+b(1-y)$, or $y^2e^{by}=e^b/10$. Take the positive square root and multiply by $b/2$:
\begin{equation}
\frac{by}{2}\,e^{by/2}=\frac{b}{2}\,\frac{e^{b/2}}{\sqrt{10}}
\quad\Rightarrow\quad
\frac1{1+x}=\frac2b\,W\!\left(\frac{b\,e^{b/2}}{2\sqrt{10}}\right).
\end{equation}
Here $W$ is the principal branch of the Lambert function, the inverse of $we^w$, because $by/2$ is positive.

\section{Worked example}

Take rough typical values for electrons entering silicon dioxide from silicon: $\phi=3.1$ eV and $m=0.42$ electron masses. They give $B=241.6$ MV/cm, and at $F_1=10$ MV/cm
\begin{equation}
b=\frac{241.6}{10}=24.16,\qquad d=0.0855\ \text{eV}.
\end{equation}
The leading term is $2.3026/24.16=9.53\,\%$. The corrections are
\begin{equation}
\frac{L^2}{b^2}=\frac{5.302}{583.9}=0.91\,\%,\qquad
-\frac{2L}{b^2}=-\frac{4.605}{583.9}=-0.79\,\%,
\end{equation}
in percentage points of field, and the sum is $9.65\,\%$. The hand formula gives the same to this precision:
\begin{equation}
x\simeq\frac{2.3026}{24.16+2-2.3026}=9.65\,\%.
\end{equation}
The closed solution is $9.61\,\%$. Over this step the prefactor contributes a factor 1.201 and the exponential 8.323, with product 10.0.

Without the prefactor, \eqref{ten} is $L=bx/(1+x)$, whose solution $x=L/(b-L)$ equals $10.5\,\%$. The factor $F^2$ thus lowers the required increase by 0.9 percentage point, enough to bring it below ten percent. This relies on an emitter filled to a depth of several $d$. For a shallower filling held fixed the prefactor helps less: with equal masses and a depth of 0.3, 0.2 or 0.1 eV, the WKB step is $9.8\,\%$, $10.0\,\%$ or $10.2\,\%$. In a silicon accumulation layer the depth is not fixed but grows with the field, which lowers the barrier seen from the Fermi level. A rough Thomas-Fermi estimate gives 0.20 eV rising to 0.21 eV over the step; the step is then $9.0\,\%$ if 3.1 eV is counted from the Fermi level at the start field, and $9.9\,\%$ if 3.1 eV is the offset between the two band edges.

Two tests go back behind \eqref{fn}. Finding the step from the numerically summed WKB current gives $9.63\,\%$. Replacing WKB by the exact Airy-function waves of the triangular barrier, for an emitter with the oxide mass and a band filled to a depth of 3 eV, also gives $9.63\,\%$. For the WKB sum, the small excess over $9.61\,\%$ follows from \eqref{corr}. Its factor $1-F/B$ falls as the field rises, by about $x/b=0.0040$ in the logarithm over the step. The slope of the right side of \eqref{ten} at the root is
\begin{equation}
D=\frac{2}{1+x}+\frac{b}{(1+x)^2}=1.82+20.11=21.9, \label{D}
\end{equation}
so $x$ must grow by $0.0040/21.9$, or 0.02 percentage point. This is of order $b^{-3}$ and leaves \eqref{main} unchanged.

In an oxide 8 nm thick, the field rises by 0.96 MV/cm to 10.96 MV/cm, and the oxide voltage by 0.77 V. This is the voltage across the oxide itself; the gate step is larger if other layers share the voltage. A tenfold initial current shortens the time to inject a given charge tenfold if the current ratio stays at ten as the charge builds up, as it nearly does while the injected charge changes the field little. If the stored charge lowers the field by 0.5, 1 or 2 MV/cm during the pulse, \eqref{fn} gives a time shorter by a factor of about 11, 14 or 26.

\section{What ``near 10 MV/cm'' means}

The result depends on where 10 MV/cm lies in the step. Suppose first that it is the final field, and set $b=B/F_2$. Then $B/F_1=b(1+x)$ and
\begin{equation}
L=2\ln(1+x)+bx=(b+2)x-x^2+\dots,
\end{equation}
so $x=L/b-2L/b^2+O(b^{-3})$. The curvature term is absent. The numerical root is $8.8\,\%$.

Now let 10 MV/cm be the geometric middle, with $v=\ln(F_2/F_1)$ and $b$ taken there. The difference of the reciprocal fields is $e^{v/2}-e^{-v/2}$ times the reciprocal of the middle field, hence
\begin{equation}
L=2v+2b\sinh\frac v2=(b+2)v+O(bv^3).
\end{equation}
Thus $v=L/(b+2)+O(b^{-3})$, and $x=e^v-1$ gives
\begin{equation}
x=\frac Lb+\frac{L^2/2-2L}{b^2}+O(b^{-3}).
\end{equation}
The numerical root is $9.2\,\%$. For the law \eqref{fn} with this $B$, the increase therefore lies between 9 and 10 percent for a step that starts at or is centred on 10 MV/cm, and slightly below 9 percent for one that ends there.

With the start field changed and $B$ held fixed, the increase is $8.65\,\%$ from 9 MV/cm and $10.58\,\%$ from 11 MV/cm. This follows the leading term $LF_1/B$: the higher the field, the flatter the current curve on a logarithmic scale.

The allowed range of $B$ follows by solving \eqref{ten} for $b$:
\begin{equation}
b=\frac{(1+x)\,[L-2\ln(1+x)]}{x}.
\end{equation}
For a start at 10 MV/cm, $x=10\,\%$ requires $B=232$ MV/cm and $x=9\,\%$ requires $B=258$ MV/cm. With the mass held at 0.42, these correspond to barriers of 3.02 and 3.24 eV. The window is narrow, so a measured slope $B$ is a better input than a barrier and a mass taken separately.

\section{How neglected effects move the answer}

An effect can change the current greatly and still leave $x$ almost unaltered, because only its variation with field matters. If it multiplies $J$ by a factor varying locally as $F^p$, it adds $p\ln(1+x)$ to the right side of \eqref{ten}. To first order,
\begin{equation}
\delta x\simeq-\frac{p\ln(1+x)}{D}=-p\,\frac{0.0918}{21.9}=-0.0042\,p. \label{p}
\end{equation}
One extra power of field therefore lowers the answer by about 0.4 percentage point. The effects below are sized one at a time. Image force (metal-like emitter) and heating to 358 K together shift the step by 0.34 percentage point, close to the sum 0.33 of their separate shifts; other combinations are not worked out here.

\paragraph{Image force.} The image potential $-a/z$ lowers the barrier top by $\Delta=2\sqrt{aqF}$. Away from the interface, expanding the action to first order in $a$ reduces it by
\begin{equation}
\frac{\sqrt{2m}\,a}{\hbar}\int\frac{dz}{z\sqrt{\phi-qFz}} .
\end{equation}
The integral is logarithmic at small $z$ and is cut off near $z\sim a/\phi$, where the barrier shape hardly depends on $F$. With $z=\phi\xi/(qF)$, the lower limit in $\xi$ is proportional to $F$, so the reduction contains $-g\ln F$ with
\begin{equation}
g=\frac{\sqrt{2m}\,a}{\hbar\sqrt\phi}=\frac{\Delta^2}{8d\phi}
=\frac{0.828^2}{8(0.0855)(3.1)}=0.32 .
\end{equation}
Here \eqref{d} and $a=\Delta^2/(4qF)$ were used. Thus $p=-0.32$, and \eqref{p} predicts a rise of about 0.1 percentage point. The full numerical barrier, with a metal-like emitter and relative permittivity 2.1, gives $9.77\,\%$ against $9.63\,\%$ without image force. The current itself rises by a factor of 12 for this metal-like emitter, and by about 6, with a step of $9.73\,\%$, when the image charge is reduced by $(11.7-2.1)/(11.7+2.1)$ for silicon, so the absolute current density above is far less reliable than the field step.

\paragraph{Temperature.} Let $k$ now denote Boltzmann's constant. At temperature $\Theta$ the weight $s$ in the current integral becomes $k\Theta\ln(1+e^{s/k\Theta})$. Its excess over the zero-temperature weight lies near $s=0$ and has area $2(k\Theta)^2\int_0^\infty\ln(1+e^{-t})\,dt=\pi^2(k\Theta)^2/6$. The current is thus multiplied by about $1+\pi^2(k\Theta)^2/(6d^2)$, whose excess over one falls as $F^{-2}$. Heat helps slightly less at higher field, and $x$ rises. The numerical values are $9.75\,\%$ at 300 K and $9.81\,\%$ at 358 K, while the current grows by factors of 1.17 and 1.26. The formula above is only the leading term in $k\Theta/d$ and gives 1.15 and 1.21.

\paragraph{Oxide band shape.} A two-band dispersion replaces the local barrier energy $V$ in the decay constant by $V(1-V/E_g)$. With a rough gap $E_g=9$ eV and the same edge mass, it lowers $B$ to 215 MV/cm. The action remains proportional to $1/F$, because the barrier energy still depends on depth through $qFz$ alone. The step becomes $10.8\,\%$. If $B$ comes from a measured slope, this effect is already inside it and must not be applied again. The same holds for image force and temperature when the slope is taken near the working field and temperature: fitting $\ln(J/F^2)$ against $1/F$ from 9.5 to 11 MV/cm for the current with both effects (metal-like emitter, 358 K) gives $B=233$ MV/cm, and \eqref{ten} then returns the directly computed step of $9.97\,\%$.

\paragraph{Quantized silicon layer.} Electrons at a silicon surface can occupy a narrow well instead of a deep continuum. In a triangular-well estimate with half the surface field, the ground level is $E_0=0.245$ eV above the well bottom and varies as $F^{2/3}$. The sheet density grows as $F$ and the attempt rate as $F^{2/3}$, so a plain attempt-rate estimate takes the prefactor as $F^{5/3}$. The barrier, now measured from the well bottom and kept at 3.1 eV, is reduced to $\phi-E_0$. Differentiating $-b[(\phi-E_0)/\phi]^{3/2}$ with respect to $\ln F$, including the change of $E_0$, gives
\begin{equation}
\frac{d\ln J}{d\ln F}=\frac53+b\sqrt{\frac{\phi-E_0}{\phi}}=1.67+23.19=24.9,
\end{equation}
compared with $b+2=26.2$ before. The smaller sensitivity requires a larger step, and the numerical root of this estimate is $10.2\,\%$. It omits the matching at the abrupt interface, which multiplies the transmission by a factor nearly proportional to the wavevector in the well, $k\propto F^{1/3}$. The escape rate then carries a prefactor close to $F$, the current prefactor is close to $F^2$, the sensitivity is $2+23.19=25.2$, and the step is $10.0\,\%$. This counts the ground subband only. At 300 K, with higher subbands occupied, the same triangular-well model gives about $10.1\,\%$, or $10.4\,\%$ if the fourfold valleys are allowed to tunnel without a penalty for their large transverse wavevector.

\paragraph{Reflection at the collector.} In a fully ballistic model with equal masses, waves reflected at the far electrode interfere with the injected ones. For the fixed step of $9.61\,\%$ and a collector band edge 6.1 eV below the oxide band edge, the current ratio then ranges from about 6.5 to 15.5 as the thickness varies from 6 to 10 nm; for a collector step of 3.1 eV it ranges from about 7.6 to 13.3. Dividing $\ln(10/6.5)$ or $\ln(15.5/10)$ by $D$ gives a rough shift of 2 percentage points; solving for the step directly gives values from about 7 to 11 percent. This is the ballistic limit. Scattering in the oxide weakens the interference: for the 6.1 eV collector step, a rough damping with a mean free path of 3 nm narrows the ratio to about 8.6 to 12, and one of 1.5 nm to about 9.5 to 10.8, a shift of only some 0.3 percentage point.

\section{Use in a real cell}

The formulas above hold for a single uniform oxide layer; a layered tunnel dielectric needs its own barrier calculation. The triangular barrier needs an oxide thicker than the tunnelling distance $\phi/(qF)=3.1$ nm by a margin, because states with $s>0$ tunnel farther; otherwise electrons tunnel directly into the next layer and \eqref{ten} no longer applies. For an emitter filled to 3 eV the WKB step is $9.7\,\%$ at 3.5 nm, $10.5\,\%$ at 3.2 nm, $11.6\,\%$ at 3.1 nm and $17\,\%$ at 2.8 nm.

One assumption that can fail as an oxide ages and traps charge is the uniform field. Consider an electron sheet of density $N$ at mid-oxide, with the oxide voltage $V$ and thickness $t$ held fixed. By Gauss's law the field beyond the sheet exceeds the cathode field $F_c$ by $qN/\epsilon$, so
\begin{equation}
V=\frac t2F_c+\frac t2\left(F_c+\frac{qN}{\epsilon}\right)
\quad\Rightarrow\quad F_c=\frac Vt-\frac{qN}{2\epsilon}.
\end{equation}
Setting the loss equal to the step of 0.96 MV/cm gives $N=4.1\times10^{12}$ cm$^{-2}$ for relative permittivity 3.9. The sheet at 4 nm lies beyond the tunnelling distance, so the whole tunnelling region feels the reduced field, and the gained decade is lost.

The final field of 10.96 MV/cm is 91 percent of a rough assumed breakdown field of 12 MV/cm. The actual limit depends on oxide quality, area and stress time, so it must be set for the device before the step is accepted. The printed values behind most of these estimates are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Barrier (rough): 3.10 eV
Oxide mass (rough): 0.42 electron masses
Start field: 10.00 MV/cm
Oxide thickness: 8.0 nm
Slope constant B: 241.6 MV/cm
b = B/F: 24.163
Energy scale d: 0.0855 eV
Tunnelling distance at Fermi level: 3.10 nm
Sensitivity b+2: 26.163
Sensitivity from numerical current: 26.126
ln 10: 2.3026
Current density, formula: 1.595e-03 A/cm2
Current density, direct sum: 1.534e-03 A/cm2
Field increase, closed form: 9.613 %
Field increase, numerical WKB current: 9.629 %
Field increase, Airy waves: 9.630 %
Lower bound: 8.801 %
Upper bound and hand estimate: 9.650 %
Field increase without F^2: 10.533 %
Factor from F^2 over the step: 1.201
Factor from exponential over the step: 8.323
End field: 10.961 MV/cm
Field step: 0.961 MV/cm
Oxide voltage step: 0.769 V
B giving 10 %: 232.3 MV/cm
B giving 9 %: 258.0 MV/cm
Barrier giving 10 %: 3.020 eV
Barrier giving 9 %: 3.238 eV
Increase if 10 MV/cm is geometric middle: 9.20 %
Increase if 10 MV/cm is the end: 8.83 %
Increase from 9 MV/cm: 8.65 %
Increase from 11 MV/cm: 10.58 %
Mid-oxide electron sheet undoing step: 4.144e+12 cm^-2
Optical relative permittivity (rough): 2.1
Image-force lowering: 0.828 eV
Image-force current factor: 12.16
Increase with image force: 9.77 %
Current factor at 300 K: 1.174
Increase at 300 K: 9.75 %
Current factor at 358 K: 1.260
Increase at 358 K: 9.81 %
Oxide gap (rough): 9.0 eV
B with two-band dispersion: 214.9 MV/cm
Increase with two-band dispersion: 10.83 %
Well mass (rough): 0.92 electron masses
Static relative permittivity SiO2 (rough): 3.9
Relative permittivity Si (rough): 11.7
Si layer ground level: 0.245 eV
Increase with quantized Si layer: 10.19 %
Airy model emitter band depth: 3.0 eV
Coherent current ratio, min over 6-10 nm: 6.52
Coherent current ratio, max over 6-10 nm: 15.47
Assumed breakdown field (rough): 12 MV/cm
End field / assumed breakdown field: 0.913
\end{verbatim}
